# Gel Point of Mixed Organosilicate Monomers with Equally Reactive Sites: a program that tests the result

```python
"""
Result under test: monomers with f equally reactive sites, any site bonding with
any other and no loops in finite clusters, gel at the site conversion
    p_c = 1/(f_w - 1),   f_w = sum f^2 n_f / sum f n_f.
n_f : mole fraction of monomers with f sites;  f_n = sum f n_f : number mean
p   : reacted fraction of all sites
X   : mean number of monomers in the cluster of a randomly chosen monomer
u   : probability that a site leads only to a finite branch
The formulas are compared with random bonding of a finite sample, whose clusters
are found by graph search.
Units Q, T, D, M are silicon atoms with 4, 3, 2, 1 condensable sites.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

rng = np.random.default_rng(12345)
N = 80000                       # monomers in the simulated sample
RUNS = 3                        # independent samples per threshold
TOL = 0.03                      # finite-size blur, of order N**(-1/3)
NO_BONDS = (np.array([], dtype=int), np.array([], dtype=int))


def means(composition):
    """Number mean and site-weighted mean of {functionality: amount}."""
    amount = sum(composition.values())
    sites = sum(f * n for f, n in composition.items())
    squares = sum(f * f * n for f, n in composition.items())
    return sites / amount, squares / sites


def gel_point(composition):
    return 1.0 / (means(composition)[1] - 1.0)


def make_units(composition):
    return np.concatenate([np.full(round(n * N), f)
                           for f, n in composition.items()])


def reaction_order(free_sites, rate=None, slowing=1.0):
    """Owners of the sites in the order in which the sites react.

    rate: relative reactivity of each monomer's sites; slowing: factor on the
    remaining sites of a monomer each time one of its sites has reacted.
    Consecutive sites in the returned list are bonded to each other.
    """
    rate = np.ones(len(free_sites)) if rate is None else rate
    clock = np.zeros(len(free_sites))
    owners, times = [], []
    for done in range(int(free_sites.max())):
        active = np.flatnonzero(free_sites > done)
        total_rate = (free_sites[active] - done) * rate[active] * slowing**done
        clock[active] += rng.exponential(size=len(active)) / total_rate
        owners.append(active)
        times.append(clock[active].copy())
    return np.concatenate(owners)[np.argsort(np.concatenate(times))]


def bonds_at(order, p):
    m = int(round(p * len(order) / 2))
    return order[0:2 * m:2], order[1:2 * m:2]


def clusters(a, b):
    graph = coo_matrix((np.ones(len(a)), (a, b)), shape=(N, N))
    labels = connected_components(graph, directed=False)[1]
    return labels, np.bincount(labels).astype(float)


def simulated_threshold(free_sites, rate=None, slowing=1.0, fixed=NO_BONDS):
    """Conversion of free sites where mean size without largest cluster peaks."""
    found = []
    for _ in range(RUNS):
        order = reaction_order(free_sites, rate, slowing)

        def size_without_largest(p):
            a, b = bonds_at(order, p)
            s = clusters(np.concatenate([a, fixed[0]]),
                         np.concatenate([b, fixed[1]]))[1]
            return (np.sum(s**2) - s.max()**2) / N

        coarse = np.arange(0.10, 0.86, 0.05)
        centre = coarse[np.argmax([size_without_largest(p) for p in coarse])]
        fine = centre + np.arange(-6, 7) * 0.01
        found.append(fine[np.argmax([size_without_largest(p) for p in fine])])
    return float(np.mean(found))


def closed_blocks(number_of_units, block_size, edges):
    """Bonds that join consecutive units into identical rings or cages."""
    base = np.arange(0, number_of_units, block_size)
    return (np.concatenate([base + i for i, j in edges]),
            np.concatenate([base + j for i, j in edges]))


# ---------------------------------------------------------------- example
mix = {4: 0.4, 3: 0.3, 2: 0.1, 1: 0.2}
f_n, f_w = means(mix)
p_c = gel_point(mix)
p_wrong = 1.0 / (f_n - 1.0)
units = make_units(mix)
assert len(units) == N

p_sim = simulated_threshold(units)
assert abs(p_sim - p_c) < TOL
assert abs(p_sim - p_wrong) > 2 * TOL

# Mean cluster size below the gel point, and loops in the finite clusters
size_rows = []
loops_below = []
for fraction in (0.5, 0.7, 0.8):
    p = fraction * p_c
    X_formula = 1 + p * f_n / (1 - p * (f_w - 1))
    samples = []
    for _ in range(20):
        a, b = bonds_at(reaction_order(units), p)
        s = clusters(a, b)[1]
        samples.append(np.sum(s**2) / N)
        if fraction == 0.8:
            loops_below.append(len(a) - N + len(s))
    X_sim = float(np.mean(samples))
    assert abs(X_sim / X_formula - 1) < 0.06     # sampling scatter near 1-2 %
    size_rows.append((fraction, p, X_formula, X_sim))
loops_below = float(np.mean(loops_below))
assert loops_below < 5

# Gel fraction above the gel point, and where the loops are
p_above = 1.3 * p_c
u = brentq(lambda x: 1 - p_above - x + p_above * sum(
    f * n / f_n * x**(f - 1) for f, n in mix.items()), 0.0, 1 - 1e-6)
gel_formula = 1 - sum(n * u**f for f, n in mix.items())
gel_samples, sol_loops, gel_loops = [], [], []
for _ in range(5):
    a, b = bonds_at(reaction_order(units), p_above)
    labels, s = clusters(a, b)
    gel = int(np.argmax(s))
    bonds_in_gel = int(np.sum(labels[a] == gel))
    gel_samples.append(s[gel] / N)
    gel_loops.append(bonds_in_gel - s[gel] + 1)
    sol_loops.append(len(a) - bonds_in_gel - (N - s[gel]) + len(s) - 1)
gel_sim = float(np.mean(gel_samples))
assert abs(gel_sim - gel_formula) < 0.01
assert np.mean(sol_loops) < 5
assert np.mean(gel_loops) > 0.01 * N

# Same number mean, different site-weighted mean
pure3, mix24 = {3: 1.0}, {2: 0.5, 4: 0.5}
assert abs(means(pure3)[0] - means(mix24)[0]) < 1e-12
pure3_sim = simulated_threshold(make_units(pure3))
mix24_sim = simulated_threshold(make_units(mix24))
assert abs(pure3_sim - gel_point(pure3)) < TOL
assert abs(mix24_sim - gel_point(mix24)) < TOL
assert pure3_sim > mix24_sim

# Site-weighted mean below two: no gel even at full conversion
chains = {2: 0.5, 1: 0.5}
a, b = bonds_at(reaction_order(make_units(chains)), 1.0)
largest_chain = clusters(a, b)[1].max()
assert means(chains)[1] < 2 and largest_chain / N < 0.01

# ------------------------------------------------- neglected effects, sized
methyls = 4 - units
p_methyl_fast = simulated_threshold(units, rate=2.0**methyls)
p_methyl_slow = simulated_threshold(units, rate=0.5**methyls)
p_substitution = simulated_threshold(units, slowing=0.5)
assert p_methyl_slow < p_methyl_fast
assert p_substitution > p_sim

QT = int(np.sum(units >= 3))                 # Q and T units come first
ring_edges = [(0, 1), (1, 2), (2, 3), (3, 0)]
cube_edges = [(i, j) for i in range(8) for j in range(i + 1, 8)
              if (i ^ j) in (1, 2, 4)]


def preformed(block_size, edges, spent_per_unit):
    """Overall gel conversion when Q and T are first closed into blocks."""
    free = units.copy()
    free[:QT] -= spent_per_unit
    blocks = {}
    for f, n in mix.items():
        if f >= 3:
            key, amount = block_size * (f - spent_per_unit), n / block_size
        else:
            key, amount = f, n
        blocks[key] = blocks.get(key, 0.0) + amount
    free_share = free.sum() / units.sum()
    p_free = gel_point(blocks)
    p_free_sim = simulated_threshold(
        free, fixed=closed_blocks(QT, block_size, edges))
    assert abs(p_free_sim - p_free) < TOL
    return (means(blocks)[1], 1 - free_share, p_free, p_free_sim,
            1 - free_share + free_share * p_free)


ring = preformed(4, ring_edges, 2)
cage = preformed(8, cube_edges, 3)
assert p_c < ring[4] < cage[4] < 1

# ---------------------------------------------------------------- output
print("Composition Q, T, D, M (mol%):",
      ", ".join(f"{100 * mix[f]:.0f}" for f in (4, 3, 2, 1)))
print(f"Number mean f_n (sites per Si): {f_n:.3f}")
print(f"Sum of f^2 n_f: {f_n * f_w:.3f}")
print(f"Site-weighted mean f_w: {f_w:.4f}")
print("Site shares q of Q, T, D, M:",
      ", ".join(f"{f * mix[f] / f_n:.4f}" for f in (4, 3, 2, 1)))
print(f"Gel conversion p_c = 1/(f_w-1): {p_c:.4f} = {100 * p_c:.1f} %")
print(f"Wrong value 1/(f_n-1): {p_wrong:.4f}")
print(f"Simulated gel conversion: {p_sim:.3f}")
print(f"Monomers in sample: {N}; N^(-1/3): {N**(-1 / 3):.3f}")
print(f"Tolerance on simulated thresholds: {TOL:.2f}")
print(f"Si-O-Si bridges (= water released) per Si at gel: {p_c * f_n / 2:.3f}")
print(f"Silanols left per Si at gel: {(1 - p_c) * f_n:.3f}")
for fraction, p, X_formula, X_sim in size_rows:
    print(f"p/p_c {fraction:.1f}, p {p:.4f}: X formula {X_formula:.3f}, "
          f"simulated {X_sim:.2f}")
print(f"Mean number of loops in sample at 0.8 p_c: {loops_below:.2f}")
print(f"Above gel point, p = 1.3 p_c: {p_above:.4f}")
print(f"  finite-branch probability u: {u:.4f}")
print(f"  gel fraction of monomers: formula {gel_formula:.4f}, "
      f"simulated {gel_sim:.4f}")
print(f"  mean number of loops in sol: {np.mean(sol_loops):.1f}")
print(f"  mean number of loops in gel: {np.mean(gel_loops):.0f}")
print(f"All f=3: f_n {means(pure3)[0]:.2f}, f_w {means(pure3)[1]:.4f}, "
      f"p_c {gel_point(pure3):.4f}, simulated {pure3_sim:.3f}")
print(f"Half f=2, half f=4: f_n {means(mix24)[0]:.2f}, "
      f"f_w {means(mix24)[1]:.4f}, p_c {gel_point(mix24):.4f}, "
      f"simulated {mix24_sim:.3f}")
print(f"Half f=2, half f=1: f_w {means(chains)[1]:.4f}, "
      f"largest cluster at p=1: {largest_chain:.0f} monomers")
print("Neglected effects, gel conversion of the example mixture:")
print(f"  sites 2x faster per methyl (simulated): {p_methyl_fast:.2f}")
print(f"  sites 2x slower per methyl (simulated): {p_methyl_slow:.2f}")
print(f"  sites halved in rate per reacted site on same Si (simulated): "
      f"{p_substitution:.2f}")
for name, r in (("4-Si rings", ring), ("8-Si cages", cage)):
    print(f"  Q and T first closed into {name}: f_w of blocks {r[0]:.4f}")
    print(f"    sites spent inside blocks: {r[1]:.4f} of all sites")
    print(f"    free-site conversion at gel: formula {r[2]:.4f}, "
          f"simulated {r[3]:.3f}")
    print(f"    overall gel conversion: {r[4]:.4f} = {100 * r[4]:.1f} %")
print("OK")
```

Output:

```
Composition Q, T, D, M (mol%): 40, 30, 10, 20
Number mean f_n (sites per Si): 2.900
Sum of f^2 n_f: 9.700
Site-weighted mean f_w: 3.3448
Site shares q of Q, T, D, M: 0.5517, 0.3103, 0.0690, 0.0690
Gel conversion p_c = 1/(f_w-1): 0.4265 = 42.6 %
Wrong value 1/(f_n-1): 0.5263
Simulated gel conversion: 0.423
Monomers in sample: 80000; N^(-1/3): 0.023
Tolerance on simulated thresholds: 0.03
Si-O-Si bridges (= water released) per Si at gel: 0.618
Silanols left per Si at gel: 1.663
p/p_c 0.5, p 0.2132: X formula 2.237, simulated 2.24
p/p_c 0.7, p 0.2985: X formula 3.886, simulated 3.89
p/p_c 0.8, p 0.3412: X formula 5.947, simulated 5.94
Mean number of loops in sample at 0.8 p_c: 0.80
Above gel point, p = 1.3 p_c: 0.5544
  finite-branch probability u: 0.6993
  gel fraction of monomers: formula 0.6130, simulated 0.6130
  mean number of loops in sol: 0.4
  mean number of loops in gel: 1781
All f=3: f_n 3.00, f_w 3.0000, p_c 0.5000, simulated 0.507
Half f=2, half f=4: f_n 3.00, f_w 3.3333, p_c 0.4286, simulated 0.430
Half f=2, half f=1: f_w 1.6667, largest cluster at p=1: 30 monomers
Neglected effects, gel conversion of the example mixture:
  sites 2x faster per methyl (simulated): 0.54
  sites 2x slower per methyl (simulated): 0.31
  sites halved in rate per reacted site on same Si (simulated): 0.56
  Q and T first closed into 4-Si rings: f_w of blocks 5.4667
    sites spent inside blocks: 0.4828 of all sites
    free-site conversion at gel: formula 0.2239, simulated 0.233
    overall gel conversion: 0.5986 = 59.9 %
  Q and T first closed into 8-Si cages: f_w of blocks 4.7500
    sites spent inside blocks: 0.7241 of all sites
    free-site conversion at gel: formula 0.2667, simulated 0.287
    overall gel conversion: 0.7977 = 79.8 %
OK
```
